# Bands of e_g orbitals on a (111) perovskite bilayer

## Problem

Two adjacent (111) layers of transition-metal sites are cut from a cubic perovskite with lattice constant \(a\). Each site carries the two \(e_g\) orbitals, \(3z^2-r^2\) and \(x^2-y^2\), at a common energy taken as zero. Electrons hop between nearest neighbours through sigma bonds only, with strength \(t>0\). Spin does not enter the hopping, so all bands are counted per spin.

(a) Find the four bands throughout the Brillouin zone. Are any of them flat?
(b) Where do bands meet, and what do they look like near those points?
(c) Evaluate the results for a bilayer resembling LaNiO\(_3\), with the rough values \(a=0.38\) nm and \(t=0.60\) eV. Where is the Fermi level, and which neglected effects matter most?

## The model

**Lattice.** The sites are \(a(n_1,n_2,n_3)\) with integer \(n_i\), and a (111) layer has fixed \(n_1+n_2+n_3\). Let layer A have sum 0 and layer B sum 1. A site in A then has three neighbours in B, displaced by \(a\mathbf e_x,a\mathbf e_y,a\mathbf e_z\). Its other three neighbours lie in a layer that is absent. Seen along [111], the bilayer is a honeycomb with lattice vectors \(a(\mathbf e_x-\mathbf e_z)\) and \(a(\mathbf e_y-\mathbf e_z)\). Each has length \(\sqrt2\,a\), and the cell area is \(\sqrt3\,a^2\).

**Orbitals.** The functions \(3z^2-r^2\) and \(\sqrt3(x^2-y^2)\) have equal norm. The orbital pointing along \(x\) is
\[
3x^2-r^2=-\tfrac12(3z^2-r^2)+\tfrac{\sqrt3}{2}\,\sqrt3(x^2-y^2),
\]
as comparing the coefficients of \(x^2,y^2,z^2\) confirms. Exchanging \(x\) and \(y\) gives the orbital along \(y\). As vectors in orbital space,
\[
\phi_z=(1,0),\quad \phi_x=(-\tfrac12,\tfrac{\sqrt3}2),\quad \phi_y=(-\tfrac12,-\tfrac{\sqrt3}2).
\]
They are unit vectors 120° apart, so
\[
\sum_j\phi_j=0,\qquad (\phi_i\cdot\phi_j)^2=\tfrac14\ (i\ne j),\qquad \sum_jP_j=\tfrac32\,\mathbb 1,
\]
where \(P_j=\phi_j\phi_j^T\).

**Hopping.** The orbital orthogonal to \(\phi_z\) is \(x^2-y^2\). It changes sign under a 90° rotation about \(z\), whereas a sigma orbital on that axis does not, so the two do not couple. The same holds for the other axes. Sigma hopping along bond \(j\) therefore acts through \(P_j\) alone. The bridging oxygen has an odd \(p\) orbital, which couples to its two metal neighbours with amplitudes \(V\) and \(-V\). If it lies \(\Delta\) below the metal level, second-order elimination gives the hopping \(V(-V)/\Delta<0\). The hopping matrix is thus \(-tP_j\).

## First estimate by scaling

The only energy is \(t\) and the only length is \(a\). To fix a numerical factor, put an electron in any normalized real orbital \(u\) on one site. One application of \(H\) sends it to three neighbours, with total weight
\[
\langle H^2\rangle=t^2\sum_j(\phi_j\cdot u)^2=\tfrac32t^2 .
\]
The typical distance of a level from zero is therefore \(\sqrt{3/2}\,t\approx1.22\,t\), or 0.73 eV.

If bands cross linearly, dimensional analysis gives a slope \(\hbar v\sim ta\approx0.23\) eV nm. At a quadratic band edge it gives a mass \(m\sim\hbar^2/(ta^2)\). These estimates cannot tell whether a band is flat or where bands cross, because that depends on interference between the three bonds.

## Exact solution

### Bloch matrix

Form Bloch sums with phases \(e^{i\mathbf k\cdot\mathbf R}\) taken at the true site positions, with \(\mathbf k\) in the plane. Define
\[
\theta_j=a\,\mathbf k\cdot\mathbf e_j,\qquad z_j=e^{i\theta_j},\qquad f=z_x+z_y+z_z .
\]
Since \(\mathbf k\perp(1,1,1)\), the three \(\theta_j\) add to zero. Hopping connects A only with B, so
\[
H=\begin{pmatrix}0&Q\\Q^\dagger&0\end{pmatrix},\qquad Q=-tM,\qquad M=\sum_jz_jP_j .
\]
Squaring \(H\) gives the blocks \(QQ^\dagger\) and \(Q^\dagger Q\), whose eigenvalues are \(s_1^2,s_2^2\), the squared singular values of \(Q\). Reversing the sign of a state on layer B turns energy \(E\) into \(-E\). The four energies are therefore \(\pm s_1,\pm s_2\), and two invariants of \(Q\) determine them.

### Trace

Using \(\mathrm{Tr}\,P_iP_j=(\phi_i\cdot\phi_j)^2\),
\[
s_1^2+s_2^2=\mathrm{Tr}\,Q^\dagger Q=t^2\Big[3+\tfrac14\sum_{i\ne j}z_i^*z_j\Big].
\]
The full double sum of \(z_i^*z_j\) is \(|f|^2\), and its three diagonal terms are 1 each. Hence
\[
s_1^2+s_2^2=t^2\Big[3+\tfrac14(|f|^2-3)\Big]=\tfrac94t^2+\tfrac14t^2|f|^2 .
\]

### Determinant

For a 2×2 matrix, \(\det M=\tfrac12[(\mathrm{Tr}M)^2-\mathrm{Tr}M^2]\). Here \(\mathrm{Tr}M=\sum_jz_j\), so
\[
\det M=\tfrac12\sum_{i,j}z_iz_j\big[1-(\phi_i\cdot\phi_j)^2\big]=\tfrac34\sum_{i<j}z_iz_j .
\]
The diagonal terms vanish, and each pair occurs twice with factor \(3/4\). Because \(1/z_j=z_j^*\),
\[
\sum_{i<j}z_iz_j=z_xz_yz_z\,(z_x^*+z_y^*+z_z^*)=z_xz_yz_z\,f^* ,
\]
which has modulus \(|f|\). Thus \(s_1s_2=|\det Q|=\tfrac34t^2|f|\).

### The bands

The numbers \(s_1^2\) and \(s_2^2\) have sum \(\tfrac94t^2+\tfrac14t^2|f|^2\) and product \(\tfrac9{16}t^4|f|^2=(\tfrac94t^2)(\tfrac14t^2|f|^2)\). They are therefore the two terms of the sum themselves:
\[
\boxed{E=\pm\tfrac32t,\qquad E=\pm\tfrac t2|f(\mathbf k)|}
\]
with
\[
|f|^2=3+2\big[\cos(\theta_x-\theta_y)+\cos(\theta_y-\theta_z)+\cos(\theta_z-\theta_x)\big].
\]
Two bands are flat. The other two have the shape of the one-orbital honeycomb bands with hopping \(t/2\).

### Crossing at K

The dispersive bands meet where \(f=0\). Then \(|z_x+z_y|=|z_z|=1\), so \(2+2\cos(\theta_x-\theta_y)=1\) and the cosine is \(-1/2\). The same holds for every pair: the phases are 120° apart. They can follow one another in two senses, which give K and K'. One choice is
\[
\mathbf K=\frac{2\pi}{3a}(1,-1,0),\qquad |\mathbf K|=\frac{2\sqrt2\,\pi}{3a}.
\]
Set \(\mathbf k=\mathbf K+\mathbf q\). To first order, \(f=ia\,\mathbf q\cdot\mathbf w\), where \(\mathbf w=(e^{2\pi i/3},e^{-2\pi i/3},1)\). Its real part \((-\tfrac12,-\tfrac12,1)\) and imaginary part \((\tfrac{\sqrt3}2,-\tfrac{\sqrt3}2,0)\) both lie in the plane, are orthogonal, and have squared length \(3/2\). Hence \(|f|=\sqrt{3/2}\,aq\) for every direction of \(\mathbf q\), and
\[
E=\pm\hbar vq,\qquad \hbar v=\frac{\sqrt6}{4}\,ta .
\]
The crossing is a Dirac point at zero energy.

### Touching at Γ

A dispersive band reaches a flat one when \(|f|=3\), which requires three equal phases. Within the zone this happens only at Γ. For small \(q\), \(\cos x\approx1-x^2/2\) gives
\[
|f|^2\approx9-\sum_{i<j}(\theta_i-\theta_j)^2=9-\Big[3\sum_j\theta_j^2-\Big(\sum_j\theta_j\Big)^2\Big]=9-3a^2q^2 .
\]
Therefore \(|f|\approx3-a^2q^2/2\), and the lower dispersive band starts as
\[
E\approx-\tfrac32t+\tfrac14ta^2q^2,\qquad m=\frac{2\hbar^2}{ta^2},
\]
where \(m\) follows from equating the second term to \(\hbar^2q^2/2m\).

### Why two bands are flat

A flat band allows states that do not spread. Such a state can be built on one hexagon. Each of its sites has two bonds on the ring and one pointing outward. On a site with outward bond \(j\), place the orbital \(\chi_j\), which is \(\phi_j\) rotated by +90° in orbital space. Since \(\phi_j\cdot\chi_j=0\), nothing hops out of the ring.

Now consider hopping around the ring, whose bonds follow the order \(x,y,z,x,y,z\). A site between bonds \(x\) and \(y\) has outward bond \(z\). Its neighbour across bond \(x\) has outward bond \(y\), and its neighbour across bond \(y\) has outward bond \(x\). From the angles between the orbital vectors, \(\phi_x\cdot\chi_y=-\sqrt3/2\) and \(\phi_y\cdot\chi_x=+\sqrt3/2\). If both neighbours have amplitude \(c\), the amplitude arriving is
\[
-tc\big[\phi_x(\phi_x\cdot\chi_y)+\phi_y(\phi_y\cdot\chi_x)\big]
=-\tfrac{\sqrt3}2tc\,(\phi_y-\phi_x)=+\tfrac32tc\,\chi_z ,
\]
because \(\phi_y-\phi_x=(0,-\sqrt3)=-\sqrt3\,\chi_z\). The result is again in \(\chi_z\). Equal amplitudes around the ring give \(E=+3t/2\), and opposite signs on the two layers give \(E=-3t/2\). The electron is confined by orbital orientation and interference, without any potential barrier.

On a periodic sample of \(N\) cells there are \(N\) hexagons. Each site belongs to three of them, with three different outward axes. Since \(\chi_x+\chi_y+\chi_z=0\), the sum of all equal-amplitude hexagon states vanishes, so they are not independent. For 36 cells, the numerical calculation finds 35 independent hexagon states but 37 levels at \(+3t/2\). The level count is \(N+1\) because the dispersive band adds one state at Γ.

## Numbers and comparison with the estimate

The flat bands lie at \(\pm1.5\times0.60=\pm0.90\) eV. The dispersive bands reach the same energies at Γ, where \(|f|=3\). At M two phases are equal and the third is opposite, so \(|f|=1\) and the energies are \(\pm0.30\) eV. At K they are zero.

The scaling estimate of 0.73 eV is 18% below the flat-band energy, but it has a precise meaning. Averaged over the zone, the cosines in \(|f|^2\) vanish, so \(\overline{|f|^2}=3\). The mean square energy of the four bands is
\[
\tfrac12\big(\tfrac94+\tfrac34\big)t^2=\tfrac32t^2,
\]
the same as the estimate. Scaling found the root-mean-square energy correctly but could not show how it is divided between flat and dispersive bands.

The slope at K is \(0.612\times0.60\times0.38=0.140\) eV nm, which means \(v=2.1\times10^5\) m/s. The estimate \(ta\) was too large by a factor 1.6. The mass at Γ is 1.76 electron masses, twice the dimensional estimate. This value belongs to the sigma-only model; the second-neighbour hopping considered below changes even its sign.

## Filling

Low-spin Ni\(^{3+}\) has seven \(d\) electrons: six fill the \(t_{2g}\) orbitals and one occupies \(e_g\). With two sites per cell there are two \(e_g\) electrons per cell. Without spin polarization they fill the lower flat band, with both spins, and nothing else. The Fermi level is then at \(-0.90\) eV, at the touching with the dispersive band, and not at the Dirac point. The further hoppings considered below bend the flat band. The two lowest bands can then overlap in energy, and the Fermi level need not stay exactly at the touching.

Bringing the unpolarized Fermi level to the Dirac point takes two more electrons per cell. With a cell area of 0.250 nm\(^2\), this is \(8.0\times10^{14}\) cm\(^{-2}\). A fully spin-polarized state is different: its two electrons per cell fill two bands of one spin, which puts the Fermi level at the Dirac point of that spin without added charge. Whether such a state is favoured is a question about interactions that this model does not answer.

## What changes the bands

**A field across the bilayer.** Let the layer energies be \(+m_0\) and \(-m_0\). This term exchanges the hopping eigenstates of energies \(E\) and \(-E\), since those differ by the sign on layer B. In that pair the Hamiltonian is
\[
\begin{pmatrix}E&m_0\\m_0&-E\end{pmatrix},\qquad\text{with energies }\pm\sqrt{E^2+m_0^2}.
\]
The flat bands shift but stay flat, and the Dirac point opens by \(2m_0\). The layers are \(a/\sqrt3=0.219\) nm apart. An unscreened field of 1 MV/cm, or 0.1 V/nm, opens a gap of 22 meV at the Dirac point. This is slightly less than the thermal energy of 26 meV at 300 K, and screening would reduce it. The touching at Γ stays closed, so the field opens no gap at the Fermi level of the unpolarized bilayer.

**Delta hopping.** Let the orbital orthogonal to \(\phi_j\) also hop, with amplitude \(-t_\delta\). At Γ, \(\sum_j(\mathbb 1-P_j)=\tfrac32\mathbb 1\), so the outer levels are \(\pm\tfrac32(t+t_\delta)\). At K the identity parts cancel because \(f=0\), leaving \(t\) replaced by \(t-t_\delta\). The outer levels are then \(\pm\tfrac32(t-t_\delta)\), and the crossing survives. The difference is \(3t_\delta\). For \(t_\delta=0.03\) eV this is 0.09 eV, equal to the width found over the whole sampled zone.

**Second-neighbour hopping.** For displacement \(a(\mathbf e_i-\mathbf e_j)\), take the matrix \(-t_2(\phi_i\phi_j^T+\phi_j\phi_i^T)\), which gives equal weight to two paths. One runs past the intermediate site in the other layer. The second runs through the outer oxygens, past the site that is missing on the outer side. The first path alone would add only a multiple of \(H^2\) and a constant, leaving the flat bands flat, so the width found below depends on the second. From \(\sum_j\phi_j=0\),
\[
\sum_{i<j}(\phi_i\phi_j^T+\phi_j\phi_i^T)=-\sum_jP_j=-\tfrac32\mathbb 1 .
\]
Each pair enters with the factor \(2\cos(\theta_i-\theta_j)\), which is 2 at Γ and \(-1\) at K. All levels therefore shift by \(+3t_2\) at Γ and by \(-\tfrac32t_2\) at K. With \(t_2=0.06\) eV the flat bands acquire a width of 0.27 eV, or 15% of the total bandwidth \(3t=1.80\) eV. The Dirac crossing moves to \(-0.09\) eV but stays closed. Near Γ the dispersive branch now varies as \((\tfrac14t-3t_2)a^2q^2\), which changes sign at \(t_2=t/12\). For \(t_2=0.06\) eV it bends downward, and along Γ–M it dips about 0.015 eV below the touching at \(-0.72\) eV, so the mass of 1.76 electron masses does not survive this term.

**Oxygen orbitals.** Keep the oxygen sigma orbitals explicitly, at energy \(-\Delta\), with three bridging oxygens per cell and three outer ones on each metal site. Solving for the oxygen amplitudes gives a factor \(1/(E+\Delta)\). The six oxygens around a metal site contribute \(V^2\cdot3\,\mathbb 1\), and the bridges contribute the matrix \(V^2H/t\). Hence
\[
E(E+\Delta)=V^2(3+\lambda),
\]
where \(\lambda\) is a band energy of the simple model divided by \(t\). A constant \(\lambda\) gives a constant \(E\), so the flat bands remain flat. Direct hopping between oxygens, left out here, would give them a width. The symmetry about the Dirac point is lost. For \(\Delta=3.0\) eV, keeping the flat-band separation at 1.80 eV requires \(V=2.18\) eV, and the Dirac point lies 0.10 eV above the midpoint of the flat bands. In this case \(V^2/\Delta=1.6\) eV, far from \(t=0.60\) eV. Second-order elimination gives the right form and sign of the hopping but not its size, so \(t\) should be regarded as fitted to the bands.

**Spin-orbit coupling.** Orbital angular momentum has no matrix elements within the \(e_g\) pair, so the coupling acts through the \(t_{2g}\) orbitals. With rough values of 0.08 eV for the coupling and 2 eV for the crystal-field splitting, its second-order scale is \(0.08^2/2=3.2\) meV. This is an order of magnitude and not a computed gap. On a site with full cubic symmetry the on-site second-order term shifts all \(e_g\) states equally. A splitting on the site requires lower symmetry. A trigonal distortion, for example, mixes \(e_g\) with \(t_{2g}\) orbitals; the splitting is then of first order in the spin-orbit coupling and can exceed 3.2 meV.

## Beside the real material

The parameters are rough values for a LaNiO\(_3\) bilayer between insulating layers such as LaAlO\(_3\). The assumption most strongly broken is that of independent electrons. A rough screened repulsion of 3 eV is 1.7 times the total bandwidth and about eleven times the 0.27 eV width that second-neighbour hopping gives the flat band. Magnetic, orbital or charge order may therefore replace the band state, with energy changes that could be comparable to the bandwidth; the model gives no value for them. Octahedral rotations and Jahn-Teller distortions are also left out. If rotations merely reduced \(t\) by 10%, the flat bands would move from \(\pm0.90\) to \(\pm0.81\) eV, but rotations also mix \(e_g\) with \(t_{2g}\) orbitals. A distortion that weakens the three bond directions unequally spoils the interference and gives the flat bands a width. The bands found here are a starting point for an interacting theory and not a prediction of the ground state. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
lattice constant a: 0.38 nm
sigma hopping t: 0.60 eV
phi_x: (-0.5000, 0.8660)
phi_y: (-0.5000, -0.8660)
phi_z: (1.0000, 0.0000)
flat band energy 3t/2: 0.9000 eV
flat band spread on grid below 1e-9 eV: True
Gamma bands (eV): -0.9000  -0.9000  0.9000  0.9000
M bands (eV): -0.9000  -0.3000  0.3000  0.9000
K bands (eV): -0.9000  0.0000  0.0000  0.9000
crossings in the zone: 2; touchings of lower pair: 1
distance Gamma-K: 7.795 1/nm
Dirac slope hbar*v: 0.1396 eV nm
Dirac velocity: 2.121e+05 m/s
mass at Gamma: 1.759 electron masses
torus cells: 36; states at +3t/2: 37; hexagon rank: 35
cell area: 0.2501 nm^2
Fermi level, one e_g electron per site: -0.9000 eV
added density to reach Dirac filling: 8.00e+14 cm^-2
field: 1.0 MV/cm
layer spacing: 0.2194 nm
gap at K from field: 21.94 meV
delta hopping: 0.030 eV
lowest band width from delta hopping: 0.0900 eV
second-neighbour hopping: 0.060 eV
lowest band width from second neighbours: 0.2700 eV
highest band width from second neighbours: 0.2700 eV
K crossing energy with both hoppings: -0.0900 eV
d-p level distance: 3.00 eV
d-p coupling V giving flat separation 3t: 2.181 eV
second-order estimate V^2/Delta: 1.585 eV
Dirac energy minus flat midpoint, d-p model: 0.1009 eV
spin-orbit constant: 0.080 eV
e_g-t2g splitting: 2.00 eV
second-order spin-orbit scale: 3.20 meV
temperature: 300 K
thermal energy: 25.85 meV
Coulomb repulsion U: 3.00 eV
total bandwidth 3t: 1.80 eV
U / bandwidth: 1.67
```
